# Transition Temperature of Two Silicide Polymorphs with Different Einstein Frequencies

## The problem

A silicide has two polymorphs of the same composition. Polymorph B lies 10 meV per atom above polymorph A in energy. Each atom vibrates as in the Einstein model, as three independent harmonic oscillators, and every Einstein frequency of B is 5 percent lower than the corresponding frequency of A. At what temperature do the two polymorphs exchange stability, if the nuclei are treated classically?

The energy difference needs a definition. Here $E_A$ and $E_B$ are static energies per atom: the electrons are in their ground state, the nuclei rest at their equilibrium sites, and no zero-point energy is included. Then

$$\Delta E=E_B-E_A=10\ \text{meV/atom},\qquad r=\frac{\omega_B}{\omega_A}=0.95 .$$

The other possible reading, in which the 10 meV already contains zero-point energy, is treated below. The pressure is zero, and vibrations are at first the sole source of entropy.

## A tempting solution

In the classical limit, equipartition gives every harmonic oscillator the mean energy $kT$, half of it kinetic and half potential, whatever its frequency. With three oscillators per atom,

$$U_A=E_A+3kT,\qquad U_B=E_B+3kT .$$

The thermal parts cancel in the difference:

$$U_B-U_A=\Delta E=10\ \text{meV/atom}\quad\text{at every temperature.}$$

B therefore always has the higher energy. The softening by 5 percent has no effect in the classical limit, A is stable at all temperatures, and there is no transition.

## Where it fails

Both expressions for $U$ are correct, and so is their difference. The fault is in the last inference, which takes the phase of lower energy to be the stable one.

Let the crystal be in contact with surroundings at temperature $T$, and let one atom's worth of A turn into B at zero pressure. The crystal takes up the energy $\Delta U$, which the surroundings lose as heat, so their entropy changes by $-\Delta U/T$. The total entropy change is

$$\Delta S_{\text{tot}}=\Delta S-\frac{\Delta U}{T}=-\frac{\Delta U-T\Delta S}{T}=-\frac{\Delta F}{T},\qquad F=U-TS .$$

The change can proceed if $\Delta S_{\text{tot}}>0$, that is, if $\Delta F<0$. The stable polymorph is the one with the lower free energy $F$, and the transition lies at $\Delta F=0$. The tempting solution left out $T\Delta S$.

That term does not vanish when the mean energies are equal. A classical oscillator of mass $m$ has $\tfrac12 m\omega^2\langle x^2\rangle=\tfrac12 kT$, so

$$\langle x^2\rangle=\frac{kT}{m\omega^2}.$$

At a given temperature the softer oscillator has the same spread of momentum but a wider spread of position. It occupies more phase space at the same mean energy, and so has more entropy.

## The right solution

### One classical oscillator

The Hamiltonian is $H=p^2/2m+\tfrac12 m\omega^2x^2$. The classical partition function counts phase-space area in units of $2\pi\hbar$:

$$Z=\frac{1}{2\pi\hbar}\int_{-\infty}^{\infty}\!dp\,e^{-p^2/2mkT}\int_{-\infty}^{\infty}\!dx\,e^{-m\omega^2x^2/2kT}.$$

Both integrals have the form $\int e^{-ay^2}dy=\sqrt{\pi/a}$, with $a=1/(2mkT)$ for the momentum and $a=m\omega^2/(2kT)$ for the position. Hence

$$Z=\frac{1}{2\pi\hbar}\sqrt{2\pi mkT}\,\sqrt{\frac{2\pi kT}{m\omega^2}}=\frac{1}{2\pi\hbar}\,\frac{2\pi kT}{\omega}=\frac{kT}{\hbar\omega}.$$

The mass has cancelled. Metal and silicon atoms therefore need no separate treatment, apart from their frequencies.

### Free energy and crossing

The free energy of one oscillator is $-kT\ln Z=kT\ln(\hbar\omega/kT)$. With three equal oscillators per atom,

$$F_i=E_i+3kT\ln\frac{\hbar\omega_i}{kT},\qquad i=A,B .$$

If the two kinds of atom have different frequencies, the logarithm is averaged over the atoms. Since all frequencies change by the same factor $r$, the difference is the same in either case:

$$\Delta F=F_B-F_A=\Delta E+3kT\ln\frac{\omega_B}{\omega_A}=\Delta E-3kT\ln\frac1r .$$

Planck's constant and the absolute frequency have dropped out. Setting $\Delta F=0$ gives

$$T_c=\frac{\Delta E}{3k\ln(1/r)} .$$

For the given values, $\ln(1/0.95)=0.051293$ and

$$3k\ln\frac1r=3\times0.0861733\times0.051293\ \frac{\text{meV}}{\text{K}}=0.013260\ \frac{\text{meV}}{\text{K}},$$

$$T_c=\frac{10.0\ \text{meV}}{0.013260\ \text{meV/K}}=754\ \text{K}\quad(481\ ^\circ\text{C}).$$

Numerical integration over phase space, without the Gaussian formulas, places the crossing at the same temperature.

Since $\Delta F$ is a straight line in $T$ with negative slope, it crosses zero once. It is $+6.02$ meV/atom at 300 K, where A is stable, and $-3.26$ meV/atom at 1000 K, where B is stable. If B were the stiffer polymorph, $r>1$, the slope would be positive and $\Delta F$ would stay positive. The conclusion "no transition" would then be right, though not for the reason given in the tempting solution.

### Equipartition recovered

The entropy follows from $S=-\partial F/\partial T$. Because $\ln(\hbar\omega/kT)$ has the temperature derivative $-1/T$,

$$S_i=-3k\ln\frac{\hbar\omega_i}{kT}+3k=3k\left[1+\ln\frac{kT}{\hbar\omega_i}\right].$$

Adding $TS_i$ to $F_i$ cancels the logarithms and leaves $U_i=E_i+3kT$, the equipartition result. The entropies, however, differ by

$$\Delta S=3k\ln\frac1r=0.154\,k\ \text{per atom}.$$

The latent heat absorbed when A turns into B is $T_c\Delta S=\Delta E$, here 10 meV/atom or 0.965 kJ per mole of atoms. All of it goes into static energy, because the thermal energies of the two phases are equal.

## How firmly the data fix the answer

Write $L=\ln(1/r)$. Taking the logarithm of $T_c=\Delta E/(3kL)$ and differentiating gives

$$\frac{\delta T_c}{T_c}=\frac{\delta(\Delta E)}{\Delta E}-\frac{\delta L}{L}.$$

$\Delta E$ is a small difference between two large energies, and $L$ is nearly the small relative difference between two frequencies. Modest errors in the properties of either phase therefore become large relative errors here. An error of 1 meV/atom in $\Delta E$ moves $T_c$ by 75 K. At fixed $\Delta E$, a softening of 4 percent gives 948 K and one of 6 percent gives 625 K. As $r\to1$ the entropy difference vanishes and the predicted temperature grows without limit; a real crystal would melt or decompose first.

Replacing $\ln(1/r)$ by $1-r=0.05$ gives 774 K. With $s=1-r$, the series $\ln(1/r)=s+s^2/2+\dots$ shows that this overestimates $T_c$ by a fraction of about $s/2$, or 2.5 percent.

If the three modes of an atom soften by different factors $r_1,r_2,r_3$, their logarithms add:

$$T_c=\frac{\Delta E}{k\left[\ln(1/r_1)+\ln(1/r_2)+\ln(1/r_3)\right]}.$$

What counts is the product of the ratios, hence their geometric mean. For ratios 0.90, 0.95 and 1.00 the arithmetic mean is still 0.95, but the product is 0.8550 instead of $0.95^3=0.8574$. The entropy difference is slightly larger and $T_c$ falls to 741 K.

## Is the classical limit justified?

The formula for $T_c$ contains no absolute frequency, so it cannot judge its own validity. Take $\hbar\omega_A=40$ meV, which corresponds to an Einstein temperature $\Theta=\hbar\omega_A/k=464$ K. At $T_c$ one has $kT_c=65$ meV and $x=\hbar\omega_A/kT_c=0.616$, which is below one but not far below it.

The quantum levels are $(n+\tfrac12)\hbar\omega$. Their Boltzmann factors form a geometric series:

$$Z=\sum_{n=0}^{\infty}e^{-(n+1/2)x}=\frac{e^{-x/2}}{1-e^{-x}}=\frac{1}{2\sinh(x/2)} .$$

The free energy of one mode is therefore $kT\ln[2\sinh(x/2)]$. For small $x$, $2\sinh(x/2)=x(1+x^2/24+\dots)$, so

$$kT\ln\left[2\sinh\frac x2\right]=kT\left[\ln x+\frac{x^2}{24}+\dots\right].$$

The first term is the classical result. There is no term linear in $x$. The zero-point energy contributes $+x/2$ inside the bracket, and the thermal part, $\ln(1-e^{-x})=\ln x-x/2+x^2/24+\dots$, removes it. This is why the static energy, without zero-point energy, belongs in the classical formula.

For B, $x$ is replaced by $rx$. Three modes per atom then give, to leading order,

$$\Delta F\approx\Delta E-3kTL-\frac{3kT(1-r^2)}{24}\left(\frac{\Theta}{T}\right)^2
=\Delta E-3kTL-\frac{k\Theta^2(1-r^2)}{8T}.$$

Put $T=T_c+\delta$. The classical terms leave $-3kL\delta$, and in the small last term $T$ may be replaced by $T_c$. Thus

$$\delta=-\frac{\Theta^2(1-r^2)}{24\,L\,T_c}
=-\frac{(464.2\ \text{K})^2\times0.0975}{24\times0.051293\times754.1\ \text{K}}=-22.6\ \text{K}.$$

The full sum over levels gives $-23.2$ K, so the transition lies at 731 K. The classical limit is about 3 percent too high for these parameters. The correction grows as the square of the frequency, so light atoms and stiff bonds make it worse, as does a low transition temperature.

### If the 10 meV includes zero-point energy

At zero temperature each polymorph has the energy $E_i+\tfrac32\hbar\omega_i$. The softer phase has less zero-point energy, by

$$\tfrac32\hbar\omega_A(1-r)=1.5\times40\times0.05\ \text{meV}=3.0\ \text{meV/atom}.$$

With a static difference of 10 meV, the true ground states are thus only 7 meV apart. On heating, the energy difference rises from 7 meV towards the classical 10 meV, because the softer modes take up their thermal energy at lower temperature. The entropy difference builds up in the same process: it is zero at $T=0$ and approaches $3kL$ when all modes are excited.

If instead the 10 meV is the difference between the true ground states, the static difference is 13 meV. The classical formula then gives 980 K, and the level sum gives 963 K. Putting a zero-point-corrected energy into the classical formula without undoing the correction would give 754 K, an error of about 200 K. This is far larger than the error of the classical limit itself, which is about 18 K in this case.

## What the vibrational model leaves out

The following estimates use round parameters of a plausible size for a transition-metal disilicide. Each effect is added alone to the classical $\Delta F=\Delta E-T\Delta S$, with $\Delta E$ and $r$ held fixed.

**Electrons.** Suppose B is a metal with a constant density of states $g=0.30$ per eV and atom, both spins counted, and A has a gap of 0.80 eV. In B the chemical potential stays fixed by symmetry. Electrons above it and holes below it contribute equally to the thermal energy:

$$U_{\text{el}}=2g\int_0^\infty\frac{\varepsilon\,d\varepsilon}{e^{\varepsilon/kT}+1}=2g(kT)^2\frac{\pi^2}{12}=\frac{\pi^2}{6}g(kT)^2 .$$

The heat capacity is $C=\tfrac{\pi^2}{3}gk^2T$. Integrating $C/T$ from zero gives $S_{\text{el}}=\tfrac{\pi^2}{3}gk^2T$, so

$$F_{\text{el}}=U_{\text{el}}-TS_{\text{el}}=-\frac{\pi^2}{6}g(kT)^2 .$$

At $T_c$ this is $-2.08$ meV/atom. The corresponding term of A, with the same $g$ outside its gap, is only about $-0.005$ meV/atom. With $a=\pi^2gk^2/6$, the crossing obeys $\Delta E-T\Delta S-aT^2=0$, whose positive root is

$$T=\frac{-\Delta S+\sqrt{(\Delta S)^2+4a\,\Delta E}}{2a}=641\ \text{K}.$$

The electrons of a metallic B thus lower the transition by 113 K, five times the quantum correction.

**Thermal expansion.** So far each phase has kept its static equilibrium volume. Let its volume $V$ per atom grow by a fraction $e$. This costs the elastic energy $\tfrac12B_0Ve^2$, where $B_0$ is the bulk modulus, and lowers each $\ln\omega$ by $\gamma e$, where $\gamma$ is the Grüneisen parameter. The change in free energy is

$$\tfrac12B_0Ve^2-3\gamma kTe .$$

Its derivative vanishes at $e=3\gamma kT/(B_0V)$, and inserting this gives a gain of $(3\gamma kT)^2/(2B_0V)$. For $\gamma=1.5$, $B_0=180$ GPa and $V=0.0125\ \text{nm}^3$ it is 3.04 meV/atom at $T_c$. Only the difference between the phases matters. If B gains 20 percent more than A, the transition falls to about 713 K at this lowest order in $e$; if it gains less than A, the shift has the opposite sign.

**Stress.** Under pressure $P$ the free energy to compare is $F+PV$. For a compressive mean stress of 1 GPa, treated as hydrostatic, and a volume of B larger by 1 percent, the added term is

$$P\Delta V=1\ \text{GPa}\times0.01\times0.0125\ \text{nm}^3=0.78\ \text{meV/atom}.$$

The numerator of $T_c$ becomes 10.78 meV, and the transition rises to 813 K. Reversing one of the two signs, by a tensile stress or by a denser B, would lower it; reversing both would raise it again. This estimate holds the stress fixed during the transformation. A film clamped to its substrate has its in-plane strain fixed instead, and the volume change then adds a misfit energy $M\eta^2V$, with $\eta=0.01/3$ the linear misfit and $M=3B_0(1-2\nu)/(1-\nu)$ the biaxial modulus. For an isotropic solid with an assumed Poisson ratio $\nu=0.2$ this is 0.35 meV/atom, positive for either sign of the volume change, and it raises the transition by a further 27 K or so unless the film relaxes.

**Interfaces.** In a film of thickness $d$, each atom has the share $V/d$ of the film area. If the interfaces of B cost $0.10\ \text{J/m}^2$ more than those of A and $d=50$ nm, the added term is 0.156 meV/atom, and the transition rises to 766 K. The term varies as $1/d$, so at this interface energy it matters mainly in much thinner films.

These shifts should not simply be added, since the electronic and expansion terms vary with temperature and so change the slope of $\Delta F$ as well as its value. Stress and expansion are also coupled: if B expands more than A, its volume excess at $T_c$ is larger than the static 1 percent, about 1.2 to 1.4 percent for the values above, and the stress term grows to roughly 0.9 to 1.1 meV/atom. Explicit anharmonicity, beyond the change of frequency with volume, has not been estimated.

## Beside a real silicide

Iron disilicide shows the kind of competition described here: a semiconducting polymorph with a gap of roughly 0.8 eV gives way on heating to a metallic one, at roughly 1200 K. The 10 meV and 5 percent of this problem are not data for that compound, and the distance between 754 K and the real transition tests neither the formula nor the material. At least two assumptions fail there. The electronic entropies differ, which moves the model's 754 K by about $-113$ K. This shift cannot be carried over to the real transition, because the electronic term grows as $T^2$ and is about 2.5 times as large at 1200 K as at 754 K. The metallic phase is also deficient in iron, so the compositions are unequal. The comparison must then include the chemical potentials of iron and silicon and the entropy of the vacant sites; the size of that shift is not calculated here.

For a silicide growing by reaction between a metal film and silicon, $T_c$ answers a limited question. It says which polymorph has the lower free energy, not which one appears first. Near the transition the difference is small: 50 K above $T_c$ it is $50\times0.01326=0.66$ meV/atom. If the reaction releases much more free energy than this, both polymorphs can form from the elements, and nucleation barriers and growth rates can decide which appears. Finding A in a film annealed above $T_c$ would therefore not by itself contradict the calculation.

The computed values behind these estimates are listed in the numerical output below.

## Numbers as computed

```
static energy difference dE: 10.0 meV/atom
frequency ratio r: 0.95
ln(1/r): 0.051293
Boltzmann constant: 0.0861733 meV/K
entropy difference: 0.013260 meV/(K atom)
entropy difference over k: 0.1539 per atom
classical T_c: 754.1 K
classical T_c: 481.0 deg C
T_c from phase-space quadrature: 754.1 K
latent heat from quadrature: 10.000 meV/atom
latent heat: 0.965 kJ/mol atoms
F_B - F_A at 300 K: 6.02 meV/atom
F_B - F_A at 1000 K: -3.26 meV/atom
T_c with ln(1/r) replaced by 1-r: 773.6 K
change of T_c per 1 meV/atom in dE: 75.4 K
T_c for 4 percent softening: 947.6 K
T_c for 6 percent softening: 625.2 K
T_c for mode ratios 0.90, 0.95, 1.00: 740.8 K
phonon energy of A: 40.0 meV
Einstein temperature of A: 464.2 K
k T_c: 64.99 meV
phonon energy over k T_c: 0.616
quantum T, same static dE: 730.9 K
quantum shift, level sums: -23.20 K
quantum shift, leading formula: -22.63 K
zero-point energy, A minus B: 3.00 meV/atom
static dE if 10 meV includes zero point: 13.00 meV/atom
classical T for that static dE: 980.4 K
quantum T for that static dE: 962.7 K
density of states of metallic B: 0.30 states/(eV atom)
electronic term of B at T_c: -2.08 meV/atom
gap of A: 0.80 eV
electronic term of gapped A at T_c: -0.0054 meV/atom
T with electronic term of B: 640.7 K
Grueneisen parameter: 1.5
bulk modulus: 180 GPa
volume per atom: 0.0125 nm^3
expansion gain of one phase at T_c: 3.04 meV/atom
assumed extra expansion gain of B: 20 percent
T with expansion term: 713.1 K
compressive mean stress: 1.0 GPa
volume excess of B: 1.0 percent
stress term: 0.78 meV/atom
T with stress term: 813.0 K
interface energy difference: 0.10 J/m^2
film thickness: 50 nm
interface term: 0.156 meV/atom
T with interface term: 765.9 K
```
